## Why don't the two N–O band intensities follow the isotope fractions?

**Question.** I am modelling a mixed layer of $^{14}$NO and $^{15}$NO on a ruthenium wiring film. Without coupling between the molecules, I expect two N–O stretching bands whose areas are proportional to the two isotope fractions. Once I let the molecules couple, the high-frequency band takes more than its share. Can the two intensities be derived in closed form, and how large is the transfer for a reasonable coupling?

## Answer

Yes. With uniform coupling, $N-2$ of the $N$ layer modes are dark. The two that remain follow from a $2\times2$ matrix, and their intensities follow from two sum rules.

### Premises and conventions

1. The layer has $N$ upright molecules, $N_a=c_aN$ of isotopologue $a$ and $N_b=c_bN$ of isotopologue $b$, with $c_a+c_b=1$ and both fractions positive. Each molecule has one harmonic stretching coordinate $q_i$, which is mass-weighted.
2. The uncoupled angular frequencies are $\omega_a>\omega_b$, so $D=\omega_a^2-\omega_b^2>0$.
3. The coupling is uniform: every pair has the same matrix element $s/N$ in squared frequency, with $s\ge 0$. The element $s/N$ is also kept for $i=j$. Dropping it would subtract the same $s/N$ from every eigenvalue and leave the eigenvectors unchanged.
4. A common field $E e^{-i\omega t}$ drives every molecule with the same mass-weighted dipole derivative $p$. All molecules have the same damping rate $\gamma>0$.

The equations of motion are

$$\ddot q_i+\gamma\dot q_i+\sum_j K_{ij}q_j=pEe^{-i\omega t},\qquad K_{ij}=\omega_i^2\delta_{ij}+\frac{s}{N}.$$

$K$ is the sum of a positive definite diagonal matrix and a positive semidefinite one, so its eigenvalues $\Omega_\nu^2$ are positive.

### Step 1: What "intensity" means

Let $v_\nu$ be the orthonormal eigenvectors of $K$, and let $u=(1,\dots,1)/\sqrt N$. Solving for the $q_i$ and adding the dipoles $pq_i$ gives the layer polarizability

$$\chi(\omega)=Np^2\sum_\nu\frac{w_\nu}{\Omega_\nu^2-\omega^2-i\gamma\omega},\qquad w_\nu=(u\cdot v_\nu)^2 .$$

The mean absorbed power is $\tfrac12\omega|E|^2\,\mathrm{Im}\,\chi$. At fixed $|E|$, the area of mode $\nu$ is therefore proportional to $w_\nu J$, where

$$J=\int_0^\infty\frac{\gamma\omega^2\,d\omega}{(\Omega_\nu^2-\omega^2)^2+\gamma^2\omega^2}
=\int_0^\infty\frac{\gamma\,d\omega}{(\omega-\Omega_\nu^2/\omega)^2+\gamma^2}.$$

The substitution $\omega\to\Omega_\nu^2/\omega$ gives the same integral with an extra factor $\Omega_\nu^2/\omega^2$. Add the two forms and set $y=\omega-\Omega_\nu^2/\omega$:

$$2J=\int_{-\infty}^{\infty}\frac{\gamma\,dy}{y^2+\gamma^2}=\pi .$$

So $J=\pi/2$ for every mode, whatever its frequency. The normalized intensity of a mode is $w_\nu$, and $\sum_\nu w_\nu=|u|^2=1$.

### Step 2: Reduce $N$ modes to two

Let $e_a$ be the unit vector with entries $1/\sqrt{N_a}$ on the $a$ molecules and zero elsewhere, and define $e_b$ likewise. Then

$$u=\sqrt{c_a}\,e_a+\sqrt{c_b}\,e_b .$$

The coupling part of $K$ is $s\,uu^{T}$, because each element of $uu^T$ is $1/N$. Hence

$$Ke_a=\omega_a^2e_a+s\sqrt{c_a}\,u=(\omega_a^2+c_as)\,e_a+s\sqrt{c_ac_b}\,e_b,$$

and the same holds for $e_b$ with the labels exchanged. The span of $e_a$ and $e_b$ is thus invariant under $K$. Since $K$ is symmetric, the orthogonal complement is invariant too. The vector $u$ lies in the span, so all $N-2$ modes in the complement have $w_\nu=0$.

The two remaining modes are the eigenvectors of

$$M=\begin{pmatrix}\omega_a^2+c_as & s\sqrt{c_ac_b}\\ s\sqrt{c_ac_b}&\omega_b^2+c_bs\end{pmatrix},$$

and they are driven through the vector $d=(\sqrt{c_a},\sqrt{c_b})^T$.

### Step 3: Band positions

The trace of $M$ is $\omega_a^2+\omega_b^2+s$. The difference of its diagonal elements is $D+(c_a-c_b)s$. Therefore

$$\Omega_\pm^2=\tfrac12\left(\omega_a^2+\omega_b^2+s\pm R\right),$$

$$R^2=\left[D+(c_a-c_b)s\right]^2+4c_ac_bs^2 .$$

Because $(c_a-c_b)^2+4c_ac_b=(c_a+c_b)^2=1$, this becomes

$$R^2=D^2+2(c_a-c_b)Ds+s^2 .$$

I take $R$ as the positive root. It cannot vanish: the first form of $R^2$ is zero only if $s=0$ and $D=0$, and $D>0$.

### Step 4: Band intensities

Let $I_+$ and $I_-$ be the weights of the upper and lower modes. Expanding $d$ in the eigenvectors of $M$ gives two sum rules:

$$I_++I_-=d^Td=1,\qquad I_+\Omega_+^2+I_-\Omega_-^2=d^TMd .$$

The right side of the second rule is

$$d^TMd=c_a\omega_a^2+c_b\omega_b^2+s(c_a+c_b)^2=c_a\omega_a^2+c_b\omega_b^2+s .$$

Insert $\Omega_\pm^2=\tfrac12(\mathrm{tr}\,M\pm R)$ into the second rule and use the first:

$$\tfrac12\,\mathrm{tr}\,M+\tfrac12R\,(I_+-I_-)=d^TMd .$$

Solving for the difference,

$$I_+-I_-=\frac{2d^TMd-\mathrm{tr}\,M}{R}
=\frac{(2c_a-1)\omega_a^2+(2c_b-1)\omega_b^2+s}{R}.$$

Since $2c_a-1=c_a-c_b$ and $2c_b-1=-(c_a-c_b)$, the numerator is $(c_a-c_b)D+s$. Together with $I_++I_-=1$, this gives the result:

$$\boxed{I_\pm=\frac12\left\{1\pm\frac{(c_a-c_b)D+s}{R}\right\}}$$

### Step 5: Direction of the transfer

At $s=0$ we have $R=D$, so $I_+=c_a$ and $I_-=c_b$. These are the areas you expected. To see what coupling does, differentiate at fixed composition, using $R\,\partial R/\partial s=(c_a-c_b)D+s$:

$$\frac{\partial I_+}{\partial s}=\frac{R^2-[(c_a-c_b)D+s]^2}{2R^3}=\frac{2c_ac_bD^2}{R^3}>0 .$$

The last equality uses $1-(c_a-c_b)^2=4c_ac_b$. Intensity thus moves steadily to the upper band as $s$ grows. To first order in $s$,

$$I_+=c_a+2c_ac_b\frac{s}{D}+O(s^2),$$

and $I_+\to1$ as $s/D\to\infty$.

The eigenvectors show the mechanism. For $s>0$ the off-diagonal element of $M$ is positive, so the two species move in phase in the upper mode and their dipoles add. In the lower mode they move in antiphase and their dipoles partly cancel.

The bands have equal areas when $(c_a-c_b)D+s=0$, that is, at

$$c_a^{*}=\tfrac12\left(1-\frac sD\right),$$

which is a positive fraction if $s<D$.

### Step 6: Letting the isotope masses enter the coupling

Premises 3 and 4 give both isotopologues the same mass-weighted coupling and dipole derivative. Suppose instead that they share the same force constant, effective charge and coupling constant in the *bond-length* coordinate $x_i$, with reduced masses $\mu_i$. Passing to $q_i=\sqrt{\mu_i}\,x_i$ multiplies the drive by $\sqrt{f_i}$ and the coupling by $\sqrt{f_if_j}$, where $f_i=\mu_a/\mu_i$ and $p$ and $s$ now refer to species $a$.

Define

$$F=c_a+c_bf_b,\qquad \hat c_a=\frac{c_a}{F},\qquad \hat c_b=\frac{c_bf_b}{F},\qquad \hat s=Fs .$$

The diagonal coupling terms are then $c_as=\hat c_a\hat s$ and $c_bf_bs=\hat c_b\hat s$, and the off-diagonal one is $s\sqrt{c_ac_bf_b}=\hat s\sqrt{\hat c_a\hat c_b}$. The normalized drive vector is $(\sqrt{\hat c_a},\sqrt{\hat c_b})^T$. This is the problem already solved, so the boxed formula holds with $c_a,c_b,s$ replaced by $\hat c_a,\hat c_b,\hat s$.

### Numerical illustration: $^{14}$NO and $^{15}$NO on a ruthenium film

This is a model layer, and its intensities are the model's. Take a $^{14}$NO fraction $c_a=$ 0.3, with these inputs:

- **Uncoupled $^{14}$NO:** an assumed wavenumber of 1800 cm⁻¹.
- **Pure, fully coupled $^{14}$NO layer:** an assumed wavenumber of 1830 cm⁻¹.
- **Masses:** 14.003 amu for $^{14}$N, 15.000 amu for $^{15}$N and 15.995 amu for $^{16}$O.

I use wavenumbers in place of angular frequencies. The common conversion factor cancels in $I_\pm$.

**Isotope splitting.** With a common force constant, $\omega_b=\omega_a\sqrt{\mu_a/\mu_b}$, where $\mu=m_\mathrm{N}m_\mathrm{O}/(m_\mathrm{N}+m_\mathrm{O})$. This puts uncoupled $^{15}$NO at 1767.8 cm⁻¹, and $D=$ 1.148 × 10⁵ cm⁻².

**Coupling.** In a pure $a$ layer, $Ku=(\omega_a^2+s)u$. The difference of the squares of the two assumed wavenumbers is therefore $s=$ 1.089 × 10⁵ cm⁻².

**Result.** These values give $R=$ 1.226 × 10⁵ cm⁻², and the bands are:

| Band | Position (cm⁻¹) | Share without coupling | Share with coupling |
|---|---:|---:|---:|
| Upper | 1816.1 | 0.300 | 0.757 |
| Lower | 1782.1 | 0.700 | 0.243 |

The minority isotopologue sets the upper band's share without coupling, yet with coupling that band carries more than half of the total area. In this model the two areas would be equal at a $^{14}$NO fraction of 0.026.

With the mass factors of Step 6, the upper share becomes 0.753, a reduction of 0.42 percentage points. The transfer to the upper band remains.